# Where do the near-end and far-end crosstalk formulas come from, and what do they give for gold microstrips on GaAs?

**Question.** Two identical gold microstrips run side by side on a GaAs substrate with a ground plane underneath. One carries a voltage edge of height $V$, the other is quiet, and every end is matched. I was given two formulas:

$$V_{\rm near}=\frac V4\left(\frac{C_m}{C}+\frac{L_m}{L}\right),\qquad V_{\rm far}=\frac T2\left(\frac{C_m}{C}-\frac{L_m}{L}\right)\frac{dV}{dt}.$$

Why does one contain a sum and the other a difference? Why does the first not depend on length, while the second grows with the delay $T$? My substrate is 100 µm thick, the strips are 20 µm wide with their centres 200 µm apart, and the edge rises linearly by 1 V in 50 ps. How much noise do I get at each end?

---

**Answer.** Each point of the quiet line (the victim) launches one small wave forward and one backward. The forward contributions travel with the edge and pile up. The backward ones arrive one after another. The problems below turn this into the two formulas and then into numbers.

**Conventions.** The lines run from $x=0$ (near end, where the edge enters) to $x=\ell$ (far end). Currents count positive towards $+x$. Per unit length, $L$ and $L_m$ are the self and mutual inductance. $C$ is the total capacitance of one line, namely its capacitance to ground plus the mutual capacitance $C_m>0$. Define

$$k_C=\frac{C_m}{C},\quad k_L=\frac{L_m}{L},\quad v=\frac1{\sqrt{LC}},\quad Z_0=\sqrt{\frac LC},\quad T=\frac{\ell}{v}.$$

The lines are lossless, and each of the four ends sees a resistance $Z_0$ to ground. $V$ is the height of the edge on the driven line (the aggressor), which is half the open-circuit voltage of its matched source. The coupling is weak: $k_C,k_L\ll1$, and the noise is calculated to first order in them.

## Problem 1: What drives the victim?

Split the victim's voltage and current into a forward wave $a$ and a backward wave $b$. Find the equation that each obeys.

**Solution.** The victim carries the charge $CV_2-C_mV_1$ and the magnetic flux $LI_2+L_mI_1$ per unit length. Charge conservation and Faraday's law give

$$\partial_xV_2=-L\,\partial_tI_2-L_m\,\partial_tI_1,\qquad \partial_xI_2=-C\,\partial_tV_2+C_m\,\partial_tV_1 .$$

The victim's signal is of first order in the coupling, so its reaction on the aggressor is of second order and is dropped. The aggressor then carries an undisturbed wave:

$$V_1=f(t-x/v),\qquad I_1=V_1/Z_0 .$$

Write $V_2=a+b$ and $I_2=(a-b)/Z_0$, so that $a=(V_2+Z_0I_2)/2$ and $b=(V_2-Z_0I_2)/2$. Add or subtract $Z_0$ times the second line equation, and use $Z_0C=L/Z_0=1/v$:

$$\partial_xa+\frac1v\partial_ta=\frac{k_C-k_L}{2v}\,f'(t-x/v),$$

$$\partial_xb-\frac1v\partial_tb=-\frac{k_C+k_L}{2v}\,f'(t-x/v).$$

This is the origin of the difference and the sum. Capacitive coupling injects a current that sends equal voltages both ways. Inductive coupling inserts a series voltage that sends opposite voltages the two ways.

The matched ends supply the boundary conditions. At $x=0$ the resistor enforces $V_2=-Z_0I_2$, hence $a(0,t)=0$. At $x=\ell$ it enforces $V_2=Z_0I_2$, hence $b(\ell,t)=0$.

## Problem 2: What arrives at the far end?

Solve for $a$ and find the voltage at $x=\ell$.

**Solution.** Follow the wave by holding $\tau=t-x/v$ fixed. The left side becomes the derivative of $a$ with respect to $x$ at fixed $\tau$, and the right side does not depend on $x$. With $a(0,t)=0$,

$$a(x,t)=\frac{x}{2v}(k_C-k_L)\,f'(t-x/v).$$

Since $b(\ell,t)=0$, the far-end voltage is

$$\boxed{V_{\rm far}(t)=\frac T2\,(k_C-k_L)\,f'(t-T)}$$

The noise has the shape of the edge's time derivative and arrives together with the edge. It is proportional to length because every section adds its share to the same moving pulse. For a linear rise in the time $t_r$, the pulse has height $(T/2)(k_C-k_L)V/t_r$ and width $t_r$.

## Problem 3: What returns to the near end?

Solve for $b$ at $x=0$. For a linear rise from $0$ to $V$ in the time $t_r$, find the peak.

**Solution.** Now hold $\sigma=t+x/v$ fixed. The aggressor's argument is $t-x/v=\sigma-2x/v$. Integrate from $x=0$ to $x=\ell$ with $b(\ell,t)=0$:

$$b(0,t)=\frac{k_C+k_L}{2v}\int_0^{\ell}f'\!\left(t-\frac{2x}{v}\right)dx .$$

The integral equals $(v/2)\,[f(t)-f(t-2T)]$. Since $a(0,t)=0$, the near-end voltage is

$$\boxed{V_{\rm near}(t)=\frac{k_C+k_L}{4}\,\bigl[f(t)-f(t-2T)\bigr]}$$

The bracket is the edge minus a copy delayed by the round trip $2T$. There are two cases for the linear rise:

- If $t_r\le2T$, the edge is complete before the copy starts. The bracket reaches $V$ and stays there from $t_r$ to $2T$.
- If $t_r>2T$, both ramps overlap. Their difference is $V\cdot2T/t_r$ from $2T$ to $t_r$, and this is its maximum.

Together,

$$V_{\rm near,peak}=\frac V4\,(k_C+k_L)\,\min\!\left(1,\frac{2T}{t_r}\right).$$

Beyond the length $\ell_{\rm sat}=vt_r/2$, a longer line stretches the noise in time and leaves its height unchanged.

## Problem 4: Why does a homogeneous dielectric silence the far end?

Let perfect conductors be embedded in one nonmagnetic dielectric of relative permittivity $\varepsilon_r$. Show that $k_C=k_L$.

**Solution.** Collect the constants of both lines in matrices:

$$\mathbf L=\begin{pmatrix}L&L_m\\L_m&L\end{pmatrix},\qquad \mathbf C=\begin{pmatrix}C&-C_m\\-C_m&C\end{pmatrix}.$$

The line equations combine to $\partial_x^2\mathbf V=\mathbf L\mathbf C\,\partial_t^2\mathbf V$. In a homogeneous dielectric every transverse electromagnetic wave travels at $c/\sqrt{\varepsilon_r}$, whatever the two voltages are. Therefore

$$\mathbf L\mathbf C=\frac{\varepsilon_r}{c^2}\,\mathbf 1 .$$

The off-diagonal element reads $L_mC-LC_m=0$, which is $k_L=k_C$. The far-end noise of Problem 2 vanishes for every waveform. The near-end noise remains, with the plateau $Vk_C/2$.

A microstrip has dielectric below and air above, so this cancellation cannot be assumed for it.

## Problem 5: Do the line's own modes give the same answer?

Rederive both results from the even mode (equal voltages) and the odd mode (opposite voltages). Use this to find how slow the edge must be for the far-end formula.

**Solution.** The even mode sees $L+L_m$ and $C-C_m$, and the odd mode sees $L-L_m$ and $C+C_m$. Their delays and impedances are

$$T_e=T\sqrt{(1+k_L)(1-k_C)},\qquad T_o=T\sqrt{(1-k_L)(1+k_C)},$$

$$Z_e=Z_0\sqrt{\frac{1+k_L}{1-k_C}},\qquad Z_o=Z_0\sqrt{\frac{1-k_L}{1+k_C}} .$$

An edge $f$ on the aggressor alone is an even part $f/2$ plus an odd part $f/2$, which cancel on the victim.

*Near end.* A mode of impedance $Z_i$ enters the line with the factor $1+\rho_i$, where $\rho_i=(Z_i-Z_0)/(Z_i+Z_0)$. To first order, $\rho_e=(k_C+k_L)/4$ and $\rho_o=-\rho_e$. Before any reflection returns, the victim's plateau is

$$\frac V2(\rho_e-\rho_o)=\frac V4(k_C+k_L),$$

in agreement with Problem 3.

*Far end.* The output resistor contributes the factor $1-\rho_i$, so each mode arrives with $1-\rho_i^2$. Drop the terms of order $\rho_i^2$, among them the later echoes. Then

$$V_{\rm far}(t)=\tfrac12\bigl[f(t-T_e)-f(t-T_o)\bigr].$$

To first order the delays differ by $\Delta=T_e-T_o=(k_L-k_C)T$. If $|\Delta|\ll t_r$, the difference of the two edges becomes $-\Delta f'(t-T)$, and the formula of Problem 2 returns.

So weak coupling alone is not the full condition: the modes must also stay together within the rise time. For a linear edge the peak $V|\Delta|/(2t_r)$ holds up to $|\Delta|=t_r$, where it reaches $V/2$. Further separation does not raise it.

## Problem 6: What are the coupling ratios of two strips on a substrate?

Thin strips of width $w$ lie on a grounded substrate of thickness $h$ and permittivity $\varepsilon_r$, with air above. Their centres are $d$ apart, and $w\ll h,d$. Find $k_C$ and $k_L$ in the quasi-static limit.

**Solution.** Start with a line charge $\lambda$ per unit length on the surface, at $x=0$, where $x$ now runs across the strips. Decompose it into components $\cos kx$. A potential component $\varphi_k$ at the surface decays as $e^{-k(y-h)}$ above it and varies as $\sinh ky/\sinh kh$ below it. Gauss's law at the surface gives $\varepsilon_0k(1+\varepsilon_r\coth kh)\,\varphi_k=\lambda_k$, so

$$\varphi(x)=\frac{\lambda}{\pi\varepsilon_0}\int_0^\infty\frac{\cos kx}{k\,(1+\varepsilon_r\coth kh)}\,dk .$$

With $\kappa=(\varepsilon_r-1)/(\varepsilon_r+1)$, the fraction expands as

$$\frac1{1+\varepsilon_r\coth kh}=\frac{1-e^{-2kh}}{\varepsilon_r+1}\sum_{n=0}^\infty(-\kappa)^n e^{-2nkh}.$$

Each term is integrated with

$$\int_0^\infty\frac{\cos kx}{k}\,(e^{-\alpha k}-e^{-\beta k})\,dk=\frac12\ln\frac{x^2+\beta^2}{x^2+\alpha^2},$$

and the result is

$$\varphi(x)=\frac{\lambda\,S(x)}{2\pi\varepsilon_0(\varepsilon_r+1)},\qquad S(x)=\sum_{n=0}^\infty(-\kappa)^n\ln\frac{x^2+4(n+1)^2h^2}{x^2+4n^2h^2}.$$

*The strip's own potential.* Give the strip the charge density $\lambda/(\pi\sqrt{w^2/4-x^2})$. With $x=(w/2)\cos\beta$, the charge is uniform in $\beta$ from $0$ to $\pi$. The expansion

$$\ln|\cos\alpha-\cos\beta|=-\ln2-2\sum_{m\ge1}\frac{\cos m\alpha\,\cos m\beta}{m}$$

then averages to $-\ln2$ for every $\alpha$. The logarithm of the distance averages to $\ln(w/4)$ everywhere on the strip, which makes its potential constant, as a conductor requires. The strip therefore acts on itself like a line charge at the distance $w/4$. In the other logarithms, replacing $x$ by $w/4$ changes terms of order $w^2/h^2$, which are dropped.

*Ratios.* The potentials follow from the charges through a matrix with diagonal elements proportional to $S(w/4)$ and off-diagonal elements proportional to $S(d)$. Its inverse is $\mathbf C$, so

$$k_C=\frac{S(d)}{S(w/4)},\qquad C=2\pi\varepsilon_0(\varepsilon_r+1)\frac{S(w/4)}{S(w/4)^2-S(d)^2}.$$

The substrate is nonmagnetic, so the inductances stay the same if it is replaced by vacuum. There Problem 4 gives $\mathbf L=\mathbf C_{\rm vac}^{-1}/c^2$. With $\varepsilon_r=1$ the series stops after $S_0(x)=\ln(1+4h^2/x^2)$, and

$$k_L=\frac{S_0(d)}{S_0(w/4)},\qquad L=\frac{\mu_0}{4\pi}\,S_0(w/4).$$

## Problem 7: How much noise do the gold microstrips on GaAs pick up?

Use the geometry and edge from the question. Compare coupled lengths of 1, 2 and 5 mm.

**Solution.** The gold strips and ground plane enter as lossless conductors, and the GaAs as a lossless dielectric. Its static dielectric constant at 300 K is 12.87 (compiled value, Rakita 2019). The formulas of Problem 6 give:

| Quantity | Value |
|---|---|
| $k_C=C_m/C$ | 0.0332 |
| $k_L=L_m/L$ | 0.0939 |
| $Z_0$ | 79.2 Ω |
| $c^2LC$ (effective permittivity) | 7.80 |
| $v$ | 1.07 × 10⁸ m/s |

Here $k_L>k_C$, so a rising edge produces a negative far-end pulse. The near-end noise saturates at the length $\ell_{\rm sat}=vt_r/2=$ 2.68 mm. The peaks are:

| Length (mm) | $T$ (ps) | $2T/t_r$ | Near end (mV) | Far end (mV) |
|---|---|---|---|---|
| 1 | 9.32 | 0.373 | 11.8 | −5.66 |
| 2 | 18.6 | 0.745 | 23.7 | −11.3 |
| 5 | 46.6 | 1.86 | 31.8 | −28.3 |

The two shorter lines lie below saturation, so doubling the length doubles the noise at both ends. The longest line has reached the near-end plateau, while its far-end pulse has kept growing.

The modes of Problem 5 check the longest line. Their delays differ by 2.84 ps, which is less than the rise time. With the square roots kept, they give a near-end plateau of 31.8 mV and a far-end peak of −28.4 mV. Both agree with the table within 1 %.

Finally, equate the saturated near-end peak to the magnitude of the far-end peak:

$$\ell_{\rm eq}=\ell_{\rm sat}\,\frac{k_L+k_C}{k_L-k_C}.$$

For these strips this is 5.62 mm. On shorter lines the near end is the noisier one. On longer lines it is the far end, as long as the modal delay difference stays below the rise time.